# Two valley sets and one fully symmetric phonon

**Goal.** Find which part of an electron-phonon coupling survives perfect long-wavelength screening.

## The model

Take a model two-dimensional semiconductor channel at zero temperature with two inequivalent sets of conduction valleys, both occupied. Set $i$ has a constant density of states $N_i$ per unit cell, with spin and all its valleys counted.

One optical phonon has the dimensionless amplitude $\xi$. Its lattice energy per cell is $\frac{\hbar}{4\omega_0}(\dot\xi^2+\omega_0^2\xi^2)$. The mode is fully symmetric: the symmetry operations that map the valleys of a set onto each other leave $\xi$ unchanged. All valleys of set $i$ therefore shift by the same energy $g_i\xi$, where $g_i$ is the coupling before the carriers screen it.

The assumed parameters are:

| | set 1 | set 2 |
|---|---|---|
| $N_i$ (states per eV and cell) | 0.4 | 1.2 |
| $g_i$ (meV) | 80 | 20 |

Let $\xi$ be a static wave of small wavevector $q$, so that each region responds as if uniform. Let $\delta n_i$ be the change in carriers per cell. Filling a constant density of states beyond the Fermi level costs $\int_0^{\delta n_i/N_i}N_i\varepsilon\,d\varepsilon=\delta n_i^2/(2N_i)$. With a Hartree interaction $V$, the second-order energy is

$$E=\sum_{i=1}^{2}\left[g_i\xi\,\delta n_i+\frac{\delta n_i^2}{2N_i}\right]+\frac V2(\delta n_1+\delta n_2)^2 .$$

Here $\xi$ and $\delta n_i$ are wave amplitudes, and the common factor from averaging over the wave is dropped. The static phonon self-energy $\Pi$ is defined by $E_{\min}=\frac12\Pi\xi^2$.

**Predict:** if $V$ becomes very large, which combination of $\delta n_1$ and $\delta n_2$ is suppressed?

## Solving it

The sum is suppressed; the difference costs no Hartree energy. Setting $\partial E/\partial\delta n_i=0$ gives

$$\delta n_i=-N_i(g_i\xi+\phi),\qquad \phi=V(\delta n_1+\delta n_2).$$

Adding the two equations and solving for $\phi$,

$$\phi=-\frac{V(N_1g_1+N_2g_2)}{1+V(N_1+N_2)}\,\xi .$$

At the minimum $E=\frac12\xi\sum_i g_i\delta n_i$, so

$$\Pi(V)=-(N_1g_1^2+N_2g_2^2)+\frac{V(N_1g_1+N_2g_2)^2}{1+V(N_1+N_2)} .$$

For a Coulomb interaction in a sheet, $V\propto1/q$ diverges as $q\to0$. This is perfect screening:

$$\boxed{\Pi_{\rm static}=-\frac{N_1N_2}{N_1+N_2}(g_1-g_2)^2}$$

**Predict:** what happens to each coupling separately?

The potential $\phi$ shifts both sets equally. For perfect screening it subtracts the mean $\bar g=(N_1g_1+N_2g_2)/(N_1+N_2)=$ 35.0 meV. The screened couplings are 45.0 meV and −15.0 meV, but their difference is still $g_1-g_2=$ 60.0 meV. The differential coupling is unscreened.

In numbers, $\Pi(V=0)=$ −3.04 meV becomes $\Pi_{\rm static}=$ −1.08 meV.

## Comparison with the general statement

For any number of sets, the same steps with $\sum_i\delta n_i=0$ give $\delta n_i=-N_i(g_i-\bar g)\xi$, where $\bar g=\sum_iN_ig_i/\sum_iN_i$. Hence

$$\Pi_{\rm static}=-\left[\sum_iN_ig_i^2-\frac{(\sum_iN_ig_i)^2}{\sum_iN_i}\right].$$

**Predict:** what does this give for one set?

It gives $-[Ng^2-(Ng)^2/N]=0$. For two sets, the bracket reduces to the boxed result. With the table's values its two terms are 3.04 meV and 1.96 meV, and minus their difference is −1.08 meV, as found above.

## Now set $q=0$ and let the phonon oscillate

**Predict:** if no carrier can change its valley set, what is the response?

It is zero. A uniform $\xi$ shifts each set rigidly, and the population of each set is conserved; transitions to other bands are left out of the model.

Now allow intervalley scattering. Total number is conserved, so $\delta n_2=-\delta n_1$. Let the transfer be proportional to the difference in electrochemical potential, with rate coefficient $K$:

$$\frac{d\,\delta n_1}{dt}=-K\left[\frac{\delta n_1}{N_1}+g_1\xi-\frac{\delta n_2}{N_2}-g_2\xi\right].$$

For $\xi\propto e^{-i\omega t}$ and $1/\tau_{\rm iv}=K(1/N_1+1/N_2)$,

$$\delta n_1=-\frac{N_1N_2}{N_1+N_2}\,\frac{(g_1-g_2)\xi}{1-i\omega\tau_{\rm iv}} .$$

The electronic force on $\xi$ is $-\sum_ig_i\delta n_i=-(g_1-g_2)\delta n_1=-\Pi\xi$, and therefore

$$\boxed{\Pi(q=0,\omega)=\frac{\Pi_{\rm static}}{1-i\omega\tau_{\rm iv}}}$$

With more than two sets, this single factor follows if every $\delta n_i$ relaxes to its neutral equilibrium value with the same time $\tau_{\rm iv}$.

Inserting the force into the lattice equation of motion gives $\omega^2=\omega_0^2+2\omega_0\Pi/\hbar$.

Take an assumed phonon energy $\hbar\omega_0=$ 50 meV and an assumed $\tau_{\rm iv}=$ 20 fs. Then $\omega_0\tau_{\rm iv}=$ 1.52, and at $\omega=\omega_0$

$$\operatorname{Re}\Pi=−0.326\ \text{meV},\qquad \operatorname{Im}\Pi=−0.496\ \text{meV}.$$

**Predict:** which way does energy flow?

The mean power passed from lattice to carriers, per cell, is $-\frac12\omega\,|\xi|^2\operatorname{Im}\Pi$ for real $\omega$. It is positive here, so the carriers damp the phonon. The factor $1/(1-i\omega\tau_{\rm iv})$ restores $\Pi_{\rm static}$ for $\omega\tau_{\rm iv}\to0$ and gives zero for $\omega\tau_{\rm iv}\to\infty$, the case of conserved valley populations.